# Crossover temperature for carbodiimide loss from a guanidinate complex: a numerical check

```python
"""
Crossover temperature of gas-phase carbodiimide loss from a guanidinate:
    complex C  <=>  amide A + carbodiimide L
Result under test: C and A are present in equal amounts when
    T = DeltaH(T) / [DeltaS(T) - R ln(p_L/p0)],
where p_L is the carbodiimide pressure and p0 = 1 bar.
DeltaE is the electronic energy difference between potential minima.
Zero-point energy belongs to the vibrational terms. Molecules are ideal,
nonlinear, closed-shell rigid rotors without rotational symmetry,
and their vibrations are harmonic.
Only vibrations changed by the reaction are listed; all others cancel.
All molecular parameters are round model values.
"""
import numpy as np
from scipy.constants import h, k, c, R, atomic_mass, bar, zero_Celsius
from scipy.optimize import brentq
from scipy.special import gammaln, lambertw

p0 = bar
T_ref = 298.15
energy = 100e3
masses = {"C": 400.0, "A": 280.0, "L": 120.0}
inertias = {"C": [3000.0, 3500.0, 4500.0],
            "A": [1500.0, 2000.0, 2500.0],
            "L": [150.0, 900.0, 950.0]}
transitional = [40.0, 60.0, 90.0, 150.0, 250.0, 400.0]
bound_modes = [700.0, 1600.0]
free_modes = [550.0, 2100.0]
modes = {"C": transitional + bound_modes, "A": [], "L": free_modes}
change = {"C": -1, "A": 1, "L": 1}
inertia_unit = atomic_mass * 1e-20


def ln_translation(mass_kg, T):
    """Log of translational partition function per cubic metre."""
    return 1.5 * np.log(2 * np.pi * mass_kg * k * T / h**2)


def ln_rotation(moments_si, T):
    return (0.5 * np.log(np.pi)
            + 1.5 * np.log(8 * np.pi**2 * k * T / h**2)
            + 0.5 * np.sum(np.log(moments_si)))


def reduced_quantum(wavenumbers, T):
    return h * c * 100 * np.asarray(wavenumbers, dtype=float) / (k * T)


def ln_vibration(wavenumbers, T):
    x = reduced_quantum(wavenumbers, T)
    return np.sum(-x / 2 - np.log(-np.expm1(-x)))


def ln_q_density(name, T):
    return (ln_translation(masses[name] * atomic_mass, T)
            + ln_rotation(np.array(inertias[name]) * inertia_unit, T)
            + ln_vibration(modes[name], T))


def ln_K(T, dE=energy):
    return (sum(change[s] * ln_q_density(s, T) for s in change)
            + np.log(k * T / p0) - dE / (R * T))


def vib_energy(wavenumbers, T):
    x = reduced_quantum(wavenumbers, T)
    return R * T * np.sum(x / 2 + x / np.expm1(x))


def vib_entropy(wavenumbers, T):
    x = reduced_quantum(wavenumbers, T)
    return R * np.sum(x / np.expm1(x) - np.log(-np.expm1(-x)))


def vib_heat_capacity(wavenumbers, T):
    x = reduced_quantum(wavenumbers, T)
    return R * np.sum((x / 2 / np.sinh(x / 2))**2)


def vib_change(function, T):
    return sum(change[s] * function(modes[s], T) for s in change)


def delta_H(T):
    return energy + 4 * R * T + vib_change(vib_energy, T)


def delta_Cp(T):
    return 4 * R + vib_change(vib_heat_capacity, T)


reduced_mass = masses["A"] * masses["L"] / masses["C"]


def entropy_parts(T):
    translation = R * (ln_translation(reduced_mass * atomic_mass, T)
                       + np.log(k * T / p0) + 2.5)
    inertia_ratio = (np.prod(inertias["A"]) * np.prod(inertias["L"])
                     / np.prod(inertias["C"])) * inertia_unit**3
    rotation = R * (0.5 * np.log(np.pi * inertia_ratio)
                    + 1.5 * np.log(8 * np.pi**2 * k * T / h**2) + 1.5)
    return translation, rotation, vib_change(vib_entropy, T)


def delta_S(T):
    return sum(entropy_parts(T))


def crossover(pressure_ratio=1.0, dE=energy):
    return brentq(lambda T: ln_K(T, dE) - np.log(pressure_ratio),
                  150, 1500, xtol=1e-10)


# Translational partition function from particle-in-a-box levels.
box, T_test = 1e-7, 300.0
mass_test = masses["L"] * atomic_mass
n = np.arange(1, 100001, dtype=float)
box_sum = np.exp(-n**2 * h**2 / (8 * mass_test * box**2 * k * T_test)).sum()
box_formula = np.exp(ln_translation(mass_test, T_test)) * box**3
assert abs(box_sum**3 / box_formula - 1) < 1e-3

# Rotational partition function from asymmetric-top diagonalization.
# The tolerance allows the small quantum correction at finite temperature.
ra, rb, rc = 0.03, 0.02, 0.015
rotor_sum = 0.0
for J in range(51):
    m = np.arange(-J, J + 1, dtype=float)
    jj = J * (J + 1)
    H = np.diag((rb + rc) / 2 * (jj - m**2) + ra * m**2)
    if J > 0:
        q = m[:-2]
        off = (rb - rc) / 4 * np.sqrt((jj - q * (q + 1))
                                     * (jj - (q + 1) * (q + 2)))
        H += np.diag(off, 2) + np.diag(off, -2)
    rotor_sum += (2 * J + 1) * np.exp(-np.linalg.eigvalsh(H)).sum()
test_moments = h**2 / (8 * np.pi**2 * k * T_test * np.array([ra, rb, rc]))
assert abs(rotor_sum / np.exp(ln_rotation(test_moments, T_test)) - 1) < 0.01

# Oscillator partition function, energy and entropy from explicit levels.
for wave in transitional + bound_modes + free_modes:
    x = reduced_quantum(wave, T_test)
    levels = x * (np.arange(2000) + 0.5)
    weights = np.exp(-levels)
    total = weights.sum()
    prob = weights / total
    positive = prob[prob > 0]
    assert abs(np.log(total) - ln_vibration([wave], T_test)) < 1e-9
    assert abs(R * T_test * np.sum(prob * levels)
               - vib_energy([wave], T_test)) < 1e-5
    assert abs(-R * np.sum(positive * np.log(positive))
               - vib_entropy([wave], T_test)) < 1e-8

# Thermal functions from derivatives of the partition-function result.
T_star = crossover()
step = 0.02
for T in (T_ref, T_star, 800.0):
    slope = (ln_K(T + step) - ln_K(T - step)) / (2 * step)
    assert abs(R * T**2 * slope / delta_H(T) - 1) < 1e-6
    entropy_fd = R * ((T + step) * ln_K(T + step)
                      - (T - step) * ln_K(T - step)) / (2 * step)
    assert abs(entropy_fd / delta_S(T) - 1) < 1e-6
    heat_fd = (delta_H(T + step) - delta_H(T - step)) / (2 * step)
    assert abs(heat_fd - delta_Cp(T)) < 1e-5

# Net translational entropy from the derivative of the combined free energy.
def translational_RT_ln(T):
    return R * T * (sum(change[s] * ln_translation(masses[s] * atomic_mass, T)
                        for s in change) + np.log(k * T / p0))

trans_fd = (translational_RT_ln(T_star + step)
            - translational_RT_ln(T_star - step)) / (2 * step)
assert abs(trans_fd - entropy_parts(T_star)[0]) < 1e-5
assert abs(T_star - delta_H(T_star) / delta_S(T_star)) < 1e-6

# Equilibrium conversion from a sum over all numbers of dissociated molecules.
def counted_fraction(T, volume, number=20000):
    count = np.arange(number + 1)
    lq = {s: ln_q_density(s, T) + np.log(volume) for s in change}
    log_weight = ((number - count) * lq["C"]
                  + count * (lq["A"] + lq["L"] - energy / (R * T))
                  - gammaln(number - count + 1) - 2 * gammaln(count + 1))
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(count * weight) / weight.sum() / number


number = 20000
low_ratio = 1e-3
T_low = crossover(low_ratio)
volume_low = number / 2 * k * T_low / (low_ratio * p0)
half_count = counted_fraction(T_low, volume_low, number)
assert abs(half_count - 0.5) < 2e-4
assert abs(T_low - delta_H(T_low)
           / (delta_S(T_low) - R * np.log(low_ratio))) < 1e-6
alpha_star = 1 / np.sqrt(2)
volume_star = number * (1 + alpha_star) * k * T_star / p0
alpha_count = counted_fraction(T_star, volume_star, number)
assert abs(alpha_count - alpha_star) < 2e-4
T_half_closed = crossover(1 / 3)
volume_half = number * 1.5 * k * T_half_closed / p0
assert abs(counted_fraction(T_half_closed, volume_half, number) - 0.5) < 2e-4

# Uniqueness in the chemical range and the classical high-temperature limit.
scan = np.linspace(100, 1500, 1401)
assert min(delta_H(T) for T in scan) > 0
values = np.array([ln_K(T) for T in scan])
assert np.all(np.diff(values) > 0)
assert np.count_nonzero(np.diff(np.sign(values))) == 1
T_formal = 40000.0
assert abs(delta_H(T_formal) - (energy - 2 * R * T_formal)) < 100
T_H_zero = brentq(delta_H, 1500, 20000)

# Constant-heat-capacity solution against a numerical root and the full model.
H0, S0, C0 = delta_H(T_ref), delta_S(T_ref), delta_Cp(T_ref)
assert C0 < 0
a = H0 - C0 * T_ref
argument = a / (C0 * T_ref) * np.exp(S0 / C0 - 1)
assert -np.exp(-1) < argument < 0
T_lambert = a / (C0 * lambertw(argument, -1).real)


def constant_Cp_G(T):
    return (H0 + C0 * (T - T_ref)
            - T * (S0 + C0 * np.log(T / T_ref)))


T_Cp_root = brentq(constant_Cp_G, 150, 1500, xtol=1e-10)
assert abs(T_lambert - T_Cp_root) < 1e-6
T_constant = H0 / S0
assert abs(T_lambert - T_star) < abs(T_constant - T_star)

# Pressure and energy sensitivities by repeated full solutions.
log_step = 1e-3
pressure_slope = R * T_star**2 / delta_H(T_star)
pressure_fd = (crossover(np.exp(log_step))
               - crossover(np.exp(-log_step))) / (2 * log_step)
assert abs(pressure_fd / pressure_slope - 1) < 1e-5
energy_slope = 1 / delta_S(T_star)
energy_fd = (crossover(dE=energy + 10) - crossover(dE=energy - 10)) / 20
assert abs(energy_fd / energy_slope - 1) < 1e-5
T_low_estimate = 1 / (1 / T_star
                      - R / delta_H(T_star) * np.log(low_ratio))
assert abs(T_low_estimate - T_low) < 2.0

# Control: full reaction energy, carbodiimide still bound, six transitional modes halved.
softened = [wave / 2 for wave in transitional]


def ln_K_retained(T):
    return (-energy / (R * T) + ln_vibration(softened + free_modes, T)
            - ln_vibration(modes["C"], T))


T_retained = brentq(ln_K_retained, 500, 20000)
assert T_retained > 3 * T_star

print(f"Electronic energy change: {energy/1e3:.1f} kJ/mol")
for label, name in (("complex", "C"), ("amide", "A"), ("carbodiimide", "L")):
    print(f"Mass, {label}: {masses[name]:.0f} u")
    print(f"Moments, {label}:", *[f"{x:.0f}" for x in inertias[name]],
          "u angstrom^2")
print("Six transitional modes:", *[f"{x:.0f}" for x in transitional], "cm^-1")
print("Carbodiimide modes, bound:", *[f"{x:.0f}" for x in bound_modes], "cm^-1")
print("Carbodiimide modes, free:", *[f"{x:.0f}" for x in free_modes], "cm^-1")
print(f"Standard pressure: {p0/bar:.0f} bar")
print(f"Reduced mass for translation: {reduced_mass:.1f} u")
print(f"Reference temperature: {T_ref:.2f} K")
print(f"Reference enthalpy change: {H0/1e3:.2f} kJ/mol")
print(f"Reference entropy change: {S0:.2f} J/(mol K)")
print(f"Reference heat-capacity change: {C0:.2f} J/(mol K)")
print(f"Reference Gibbs energy change: {(H0-T_ref*S0)/1e3:.2f} kJ/mol")
print(f"Crossover at 1 bar carbodiimide: {T_star:.2f} K")
print(f"Same crossover in Celsius: {T_star-zero_Celsius:.2f} deg C")
print(f"Enthalpy change at crossover: {delta_H(T_star)/1e3:.2f} kJ/mol")
print(f"Entropy change at crossover: {delta_S(T_star):.2f} J/(mol K)")
for label, part in zip(("translation", "rotation", "vibration"),
                       entropy_parts(T_star)):
    print(f"Entropy part, {label}: {part:.2f} J/(mol K)")
    print(f"T times entropy, {label}: {T_star*part/1e3:.2f} kJ/mol")
print(f"Constant H and S estimate: {T_constant:.2f} K")
print(f"Lambert argument: {argument:.4e} (dimensionless)")
print(f"Lambert estimate: {T_lambert:.2f} K")
print(f"Low carbodiimide pressure: {low_ratio:.3f} bar")
print(f"Crossover at low pressure: {T_low:.2f} K")
print(f"Low-pressure estimate, constant H: {T_low_estimate:.2f} K")
print(f"Slope with ln pressure, at standard pressure: {pressure_slope:.2f} K")
print(f"Slope with reaction energy, at standard pressure: {energy_slope*1e3:.2f} K/(kJ/mol)")
print(f"Closed vessel, conversion at K=1, 1 bar: {alpha_star:.4f}")
print(f"Same conversion from counting: {alpha_count:.4f}")
print(f"Closed vessel, half conversion, 1 bar: {T_half_closed:.2f} K")
print(f"Formal zero of enthalpy change: {T_H_zero:.0f} K")
print("Softened modes in control:", *[f"{x:.0f}" for x in softened], "cm^-1")
print(f"Control crossover without gas release: {T_retained:.0f} K")
print("every check passed")
```

It prints:

```
Electronic energy change: 100.0 kJ/mol
Mass, complex: 400 u
Moments, complex: 3000 3500 4500 u angstrom^2
Mass, amide: 280 u
Moments, amide: 1500 2000 2500 u angstrom^2
Mass, carbodiimide: 120 u
Moments, carbodiimide: 150 900 950 u angstrom^2
Six transitional modes: 40 60 90 150 250 400 cm^-1
Carbodiimide modes, bound: 700 1600 cm^-1
Carbodiimide modes, free: 550 2100 cm^-1
Standard pressure: 1 bar
Reduced mass for translation: 84.0 u
Reference temperature: 298.15 K
Reference enthalpy change: 96.14 kJ/mol
Reference entropy change: 205.15 J/(mol K)
Reference heat-capacity change: -11.85 J/(mol K)
Reference Gibbs energy change: 34.97 kJ/mol
Crossover at 1 bar carbodiimide: 471.35 K
Same crossover in Celsius: 198.20 deg C
Enthalpy change at crossover: 93.77 kJ/mol
Entropy change at crossover: 198.94 J/(mol K)
Entropy part, translation: 173.64 J/(mol K)
T times entropy, translation: 81.84 kJ/mol
Entropy part, rotation: 124.20 J/(mol K)
T times entropy, rotation: 58.54 kJ/mol
Entropy part, vibration: -98.90 J/(mol K)
T times entropy, vibration: -46.61 kJ/mol
Constant H and S estimate: 468.63 K
Lambert argument: -3.1293e-07 (dimensionless)
Lambert estimate: 471.09 K
Low carbodiimide pressure: 0.001 bar
Crossover at low pressure: 366.47 K
Low-pressure estimate, constant H: 365.75 K
Slope with ln pressure, at standard pressure: 19.70 K
Slope with reaction energy, at standard pressure: 5.03 K/(kJ/mol)
Closed vessel, conversion at K=1, 1 bar: 0.7071
Same conversion from counting: 0.7071
Closed vessel, half conversion, 1 bar: 450.69 K
Formal zero of enthalpy change: 6034 K
Softened modes in control: 20 30 45 75 125 200 cm^-1
Control crossover without gas release: 2924 K
every check passed
```
